# Impact-ionisation threshold from equal final velocities, with an HfO2 gate-stack example

## Equal masses along one line

Let an electron move in a conduction band with energy \(k^2/2m\), and let the holes of the valence band have the same mass \(m\). The electron strikes a valence electron and lifts it across the gap \(E_g\). Afterwards there are three carriers: two conduction electrons and one hole. Suppose that they leave with the same velocity. Since their masses are equal, each carries one third of the initial wavevector \(K\). Energy conservation then reads

\[
\frac{K^2}{2m}=E_g+3\,\frac{(K/3)^2}{2m}=E_g+\frac13\,\frac{K^2}{2m}.
\]

Two thirds of the initial energy pays for the gap, so

\[
\frac23\,\frac{K^2}{2m}=E_g,\qquad E_i=\frac{K^2}{2m}=\frac32E_g .
\]

The extra half gap is kinetic energy that the products must keep in order to carry the initial momentum. It remains to show that no other sharing of momentum permits a lower initial energy, and to find what replaces \(3/2\) when the masses differ.

## Conventions and conservation laws

The algebra uses atomic units, in which \(\hbar\), the electron charge magnitude and the free-electron mass \(m_0\) are one. Energies are measured from the conduction-band minimum. The bands are isotropic and parabolic, with masses \(m_e\) and \(m_h\), and both extrema lie at zero wavevector. The collision involves no phonon and no reciprocal-lattice vector. Attraction between the products is neglected at first.

A valence electron of wavevector \(\mathbf k_v\) has energy \(-E_g-k_v^2/2m_h\). If the final conduction electrons have wavevectors \(\mathbf k_1,\mathbf k_2\), the conservation laws are

\[
\mathbf K+\mathbf k_v=\mathbf k_1+\mathbf k_2,
\]
\[
\frac{K^2}{2m_e}-E_g-\frac{k_v^2}{2m_h}
=\frac{k_1^2}{2m_e}+\frac{k_2^2}{2m_e}.
\]

Define the hole wavevector as \(\mathbf k_h=-\mathbf k_v\). Moving the valence terms to the right gives

\[
\mathbf K=\mathbf k_1+\mathbf k_2+\mathbf k_h,
\]
\[
E_i=\frac{K^2}{2m_e}=E_g+\frac{k_1^2}{2m_e}+\frac{k_2^2}{2m_e}+\frac{k_h^2}{2m_h}. \tag{1}
\]

The hole velocity is the group velocity of the emptied state, \(-\mathbf k_v/m_h=\mathbf k_h/m_h\). The hole can therefore be treated as a third particle of positive mass and positive kinetic energy.

## Why equal velocities give the minimum

Let \(j\) run over the three final particles, with velocities \(\mathbf v_j=\mathbf k_j/m_j\). Define

\[
M=2m_e+m_h,\qquad \mathbf V=\mathbf K/M,\qquad \mathbf v_j=\mathbf V+\mathbf u_j .
\]

Momentum conservation gives \(\sum_j m_j\mathbf v_j=\mathbf K=M\mathbf V\), hence \(\sum_jm_j\mathbf u_j=0\). The final kinetic energy is

\[
\sum_j\frac{m_jv_j^2}{2}
=\frac{MV^2}{2}+\mathbf V\cdot\sum_jm_j\mathbf u_j+\sum_j\frac{m_ju_j^2}{2}
=\frac{K^2}{2M}+T .
\]

The middle term vanishes. The remaining internal energy \(T=\sum_jm_ju_j^2/2\) cannot be negative, and it is zero if and only if all three velocities equal \(\mathbf V\).

Since \(K^2=2m_eE_i\), the first term is \(K^2/2M=(m_e/M)E_i\). Equation (1) becomes

\[
E_i=E_g+\frac{m_e}{M}E_i+T,
\qquad
\frac{m_e+m_h}{M}E_i=E_g+T,
\]

because \(M-m_e=m_e+m_h\). Every allowed collision in this model therefore obeys

\[
E_i=\frac{2m_e+m_h}{m_e+m_h}\,(E_g+T). \tag{2}
\]

Setting \(T=0\) gives the threshold

\[
\boxed{E_{\rm th}=E_g\,\frac{2m_e+m_h}{m_e+m_h}}. \tag{3}
\]

This is a global minimum, and it is reached: take \(K=\sqrt{2m_eE_{\rm th}}\) and \(\mathbf k_j=m_j\mathbf K/M\). The equal velocities belong to the products. The incoming electron is faster, since \(V/v_i=m_e/M\), which is \(1/3\) for equal masses.

## Energy shares and limits

At threshold a final electron has kinetic energy \(m_eV^2/2=(m_e/M)^2E_{\rm th}\), and the hole has \(m_h/m_e\) times as much. Using (3),

\[
E_1=E_2=\frac{m_e^2E_g}{M(m_e+m_h)},\qquad
E_h=\frac{m_em_hE_g}{M(m_e+m_h)}.
\]

Their sum is \(E_gm_e/(m_e+m_h)\), the excess of the threshold over the gap. For equal masses each particle has \(E_g/6\).

A very heavy hole absorbs momentum at little cost in energy, so \(E_{\rm th}\to E_g\). A very light hole absorbs almost none; the two electrons share the momentum, and \(E_{\rm th}\to2E_g\). For finite positive masses the threshold lies between these limits.

For ionisation started by a hole, exchange the masses in (3). The two thresholds add to

\[
E_g\,\frac{(2m_e+m_h)+(2m_h+m_e)}{m_e+m_h}=3E_g .
\]

The origin of energy matters when values are compared. Measured from the valence-band top, the equal-mass initial state lies at \(5E_g/2\), because one gap has been added.

## Above threshold: final states for a simulation

Subtracting (3) from (2) gives the internal energy available to an electron of energy \(E_i\):

\[
T=\frac{m_e+m_h}{M}(E_i-E_{\rm th}). \tag{4}
\]

Let \(\mathbf u=\mathbf v_1-\mathbf v_2\), and let \(\mathbf w\) be the hole velocity relative to the centre of mass of the two electrons. The reduced masses for these motions are \(m_e/2\) and \(2m_em_h/M\), so

\[
T=\frac{m_e}{4}u^2+\frac{m_em_h}{M}w^2 .
\]

The final velocities are

\[
\mathbf v_{1,2}=\mathbf V-\frac{m_h}{M}\mathbf w\pm\frac{\mathbf u}{2},\qquad
\mathbf v_h=\mathbf V+\frac{2m_e}{M}\mathbf w .
\]

If the matrix element is taken as constant, final states have equal weight per volume of \((\mathbf u,\mathbf w)\) on the energy surface. Define \(\mathbf a=\sqrt{m_e/4}\,\mathbf u\) and \(\mathbf b=\sqrt{m_em_h/M}\,\mathbf w\). The surface is then the sphere \(a^2+b^2=T\) in six dimensions. To sample it, draw six independent normal numbers, rescale them to length \(\sqrt T\), and convert back to velocities.

The volume inside this sphere grows as \(T^3\), so the number of states per unit energy grows as \(T^2\). Under the same assumption the rate is proportional to \((E_i-E_{\rm th})^2\) above threshold and starts from zero. Equation (3) says where ionisation becomes possible; it does not say that it is then frequent.

## Bands that are not parabolic

The equal-velocity condition survives for convex bands \(\varepsilon_j(\mathbf k)\). At fixed \(\mathbf K\), choose \(\mathbf k_j^*\) with sum \(\mathbf K\) and a common group velocity \(\mathbf V\). A convex function lies above its tangent, so for any other choice with the same sum

\[
\sum_j\varepsilon_j(\mathbf k_j)\ge\sum_j\varepsilon_j(\mathbf k_j^*)+\mathbf V\cdot\sum_j(\mathbf k_j-\mathbf k_j^*)
=\sum_j\varepsilon_j(\mathbf k_j^*).
\]

The value \(3/2\) does not survive. Give electrons and holes the same nonparabolic band,

\[
E(1+\alpha E)=\frac{k^2}{2m},\qquad w_0=\frac1{2\alpha}.
\]

Dividing by \(\alpha\) and completing the square gives

\[
(E+w_0)^2=w_0^2+\frac{w_0k^2}{m}.
\]

The three bands are alike and velocity increases with wavevector, so equal velocities again mean \(k_j=K/3\). With \(S=E_i+w_0\), the initial state has \(w_0K^2/m=S^2-w_0^2\). The least final kinetic energy is

\[
3\left[\sqrt{w_0^2+\frac{w_0K^2}{9m}}-w_0\right]
=\sqrt{S^2+8w_0^2}-3w_0 .
\]

Energy conservation at threshold is therefore

\[
S-w_0=E_g+\sqrt{S^2+8w_0^2}-3w_0,
\]
\[
S+D=\sqrt{S^2+8w_0^2},\qquad D=2w_0-E_g .
\]

The root exceeds \(S\), so a solution needs \(D>0\), or \(\alpha E_g<1\). Squaring gives \(2SD+D^2=8w_0^2\), and hence

\[
E_{\rm th}=S-w_0=\frac{8w_0^2-D^2-2w_0D}{2D}.
\]

Write \(x=\alpha E_g\), so that \(w_0=E_g/2x\) and \(D=E_g(1-x)/x\). The numerator is

\[
\frac{E_g^2}{x^2}\left[2-(1-x)^2-(1-x)\right]=\frac{E_g^2(3-x)}{x},
\]

and division by \(2D\) yields

\[
E_{\rm th}=E_g\,\frac{3-x}{2(1-x)},\qquad 0\le x<1. \tag{5}
\]

For small \(x\) this is \(E_g(3/2+x)\) to first order. As \(x\to1\) it diverges, and for \(x\ge1\) the collision is forbidden in this model. The reason can be read from the energy balance: the initial kinetic energy exceeds the least final kinetic energy by \(2w_0+S-\sqrt{S^2+8w_0^2}\). This is always less than \(2w_0=1/\alpha\), so it cannot pay for a gap of \(1/\alpha\) or more.

Computed bands of a real crystal need not be convex. Equal velocities are then a condition for a stationary point, not proof of a minimum. An implementation must compare all bands, valleys and allowed reciprocal-lattice vectors.

## Displaced extrema, unequal axes and bound pairs

**Displaced valence maximum.** Let the hole minimum lie at wavevector \(\mathbf Q\), with \(E_g\) now the indirect gap. The least final kinetic energy is \(|\mathbf K-\mathbf Q|^2/2M\). For a given \(K\) it is smallest when \(\mathbf K\) is parallel to \(\mathbf Q\). The threshold condition, multiplied by \(2m_eM\), is

\[
MK^2=2m_eME_g+m_e(K-Q)^2 .
\]

For equal masses \(M=3m\). Division by \(m\) gives \(2K^2+2QK-Q^2-6mE_g=0\). Let \(K_0=\sqrt{3mE_g}\) be the threshold wavevector without displacement. The positive root is

\[
K=\frac{\sqrt{3Q^2+4K_0^2}-Q}{2},\qquad
E_{\rm th}=\frac32E_g\left(\frac{K}{K_0}\right)^2. \tag{6}
\]

A small displacement lowers the threshold because the hole carries momentum \(Q\) without kinetic energy. At \(Q^2=2mE_g\) the root is \(K=Q\), and the threshold equals the gap.

**Unequal axes.** Suppose that electron and hole masses differ along three common axes \(a\), and that all electrons belong to the same valley. Let \(E_a\) be the part of the initial energy along axis \(a\), and let \(\tau_a\) be (3) evaluated with the masses of that axis. The earlier argument, applied to each component, gives \(\sum_aE_a/\tau_a\ge1\). Therefore

\[
E_i=\sum_aE_a\ge\tau_{\min}\sum_a\frac{E_a}{\tau_a}\ge\tau_{\min}.
\]

The lowest threshold is the smallest axis value, reached by motion along that axis.

**Bound pair.** If the new electron and hole stay bound with energy \(E_b\), the products are an electron and a pair of mass \(m_e+m_h\). Their total mass is still \(M\), so \(E_g\) in (3) is replaced by \(E_g-E_b\). This process does not directly yield two free carriers.

## Example: HfO2 on silicon

Take a gap of 5.8 eV, a rough value for HfO2, and the model choice \(m_e=m_h=0.5\,m_0\). Equation (3) gives

\[
E_{\rm th}=1.5\times5.8=8.70\ {\rm eV}\quad(0.3197\ {\rm hartree}).
\]

Each product has \(5.8/6=0.967\) eV, or 2.90 eV in total. With the electron mass and gap held fixed, a hole twice as heavy lowers the threshold to 7.73 eV, and one five times as heavy lowers it to 6.77 eV. For the twofold case the hole-initiated threshold is 9.67 eV.

The wavevector shows how far the parabola has been stretched. In atomic units \(K_0=\sqrt{2\times0.5\times0.3197}\); division by the Bohr radius in nanometres gives 10.69 nm\(^{-1}\). In monoclinic HfO2, with a rough lattice length of 0.51 nm, the nearest zone boundary is near \(\pi/0.51=6.16\) nm\(^{-1}\) and the farthest corner near 10.1 nm\(^{-1}\). The threshold state thus lies outside the first zone, where a single parabola is not a valid description. The cubic fluorite phase has a larger zone, with its boundary between about 10.7 and 13.7 nm\(^{-1}\); there the state lies at or somewhat inside the boundary, still far from the band minimum. The 8.70 eV is a reference value for the model, not a prediction for HfO2.

The corrections confirm that caution. Unless stated otherwise, the gap and masses are held fixed.

- Nonparabolicity: (5) gives 9.34 eV for \(\alpha E_g=0.1\) and 11.19 eV for \(\alpha E_g=0.3\). Both values of \(\alpha E_g\) are illustrations.
- Displacement: for \(Q=3.08\) nm\(^{-1}\), half the rough zone boundary, (6) gives
\[
8.70\left[\frac{\sqrt{3(3.08)^2+4(10.69)^2}-3.08}{2(10.69)}\right]^2=6.84\ {\rm eV}.
\]
- Anisotropy: electron masses of 0.35 and 0.70 \(m_0\) along two axes, with the hole mass unchanged, give axis values of 8.19 and 9.18 eV.
- Binding: a hydrogenic pair of reduced mass 0.25 \(m_0\) and a rough optical permittivity of 4.5 has \(E_b=0.25/(2\times4.5^2)\) hartree, or 0.168 eV. The bound-pair threshold is 8.45 eV. Screening by the lattice would weaken the binding: with the static permittivity of 20 the same estimate gives only 0.009 eV. The corresponding radii, 0.95 nm and 4.2 nm, are about two lattice lengths and about the thickness of a gate film, so both values are orders of magnitude only.
- Temperature: at 400 K the thermal energy is 0.034 eV. If the gap falls by roughly 0.5 meV/K from 300 K, it shrinks by 0.050 eV and the threshold by 0.075 eV.

In these examples band shape and band position move the result by about 0.5 to 2.5 eV, binding moves it by up to about 0.25 eV, and temperature by less than 0.1 eV.

## Can the stack supply this energy?

Consider silicon, 1.0 nm of SiO2, 4.0 nm of HfO2 and a positive gate. Rough permittivities are 3.9 and 20; rough conduction offsets from silicon are 3.1 and 1.5 eV. The HfO2 field is set to 2.0 MV/cm. With no sheet charge at the interface, the electric displacement is continuous, so the SiO2 field is

\[
2.0\times20/3.9=10.26\ {\rm MV/cm}.
\]

Since 1 MV/cm is 0.1 V/nm, the layers drop 1.026 V and 0.800 V, or 1.826 V together. An electron leaves the silicon conduction-band edge and loses no energy on the way. It is still below the HfO2 band edge when it enters that layer, by \(1.5-1.026\) eV, and must tunnel further. At the gate side its kinetic energy above the HfO2 edge is greatest:

\[
1.826-1.5=0.326\ {\rm eV}.
\]

Starting at the band edge is an idealisation. These fields imply about 3.4 MV/cm at the silicon surface and a sheet charge near \(2\times10^{13}\) cm\(^{-2}\), mostly a degenerate, quantised electron layer. A simple self-consistent estimate puts its lowest subband about 0.35 eV and its Fermi level about 0.45 eV above the edge at the interface. Real electrons therefore arrive with roughly 0.7 to 0.8 eV rather than 0.326 eV and face little barrier on entering the HfO2. The required voltages and the energy deficits below fall by the same 0.35 to 0.45 eV, which is small beside the gap.

The equal-mass threshold would need a stack drop of \(1.5+8.70=10.20\) V. With both fields and the SiO2 thickness held fixed, the HfO2 thickness would have to be

\[
\frac{10.20-1.026}{0.2}=45.9\ {\rm nm}.
\]

Phonon emission raises this figure. Assume a rough mean loss of 0.07 eV per 1.0 nm once the electron is in the HfO2 conduction band. The net gain there is \(0.2-0.07\) eV/nm, and

\[
\frac{1.5-1.026}{0.2}+\frac{8.70}{0.2-0.07}=69.3\ {\rm nm}.
\]

This is an illustration with a constant loss, not a transport result. With the mass and permittivities used here and a phonon energy of 0.07 eV, polar-phonon loss is about 0.045 eV per nanometre of path near 0.1 to 0.2 eV and falls below 0.01 eV/nm by 3 eV. Nonpolar scattering, which matters at high energy and lengthens the path, is not modelled. Single electrons can also lose more or less than the mean.

A firmer statement avoids the disputed band shape. Whatever the bands, a free pair created at one place costs at least \(E_g\), and the first electron must stay at or above the conduction edge there. An electron that starts at the silicon band edge and takes energy from the static field alone therefore needs a drop of at least \(1.5+5.8=7.30\) V between the silicon and that place. The example supplies 1.826 V.

Tunnelling along the field can separate the products and so lower this bound. The most favourable case has the hole at the SiO2 side of the HfO2 and both electrons at the gate side. Even then the products lie \(2(1.5-1.826)+(5.8-1.5+1.026)=4.67\) eV above the initial energy. Under these conditions the electron cannot create a free pair across the HfO2 gap, and none of the threshold corrections above changes that conclusion.

The layer thicknesses and offsets are in the range of real high-k stacks, but a 46 nm or 69 nm film is not a scaled gate dielectric. The fields are substantial: against rough breakdown strengths of 4 MV/cm for HfO2 and 15 MV/cm for a very thin SiO2 layer, they stand at 0.50 and 0.68 of the limit. Thick SiO2 films break down near 10 MV/cm and would not withstand this field. Real films also contain defects, which can be ionised for less than the gap energy, and real electrodes can be ionised by arriving carriers. Neither process is covered by the 7.30 V bound. Finally, the threshold was derived without a field. The potential changes by 0.102 eV across one HfO2 lattice length, which is small beside 8.70 eV. A field still blurs the threshold somewhat, by an amount not calculated here.

For implementation, (3) is suitable when the threshold wavevector lies well inside the region where both bands are parabolic and isotropic, both extrema lie at the same wavevector, and no other band, valley or reciprocal-lattice vector offers a lower threshold. It applies only to collisions without phonons. A phonon can take up momentum at a small cost in energy, so phonon-assisted ionisation can start closer to the gap. For HfO2 with the masses used here the first condition already fails, and the threshold should come from a search over computed bands. The energy bound can be applied first, since it may settle the question without that search.
